\section*{Two exponentials in one junction: crossover, local ideality and open-circuit voltage}

A junction whose dark current is the sum of two exponentials has no single ideality factor. This guide derives the voltage at which the two currents are equal, the ideality factor at every voltage, and the open-circuit voltage under light. At each \textbf{Predict} prompt, cover the text below it and write down your answer before reading on.

\subsection*{Premises and conventions}

The voltage $V$ is that of the p side relative to the n side, so forward bias is positive. Current density is positive when it flows through the junction from p to n. The elementary charge $q$ is positive, $k$ is the Boltzmann constant, $T$ is the uniform temperature of the cell, and $\ln$ is the natural logarithm.

\begin{enumerate}
\item The dark current has two parallel parts. One represents recombination in the quasi-neutral regions and has ideality factor 1. The other represents recombination in the depletion region and is given ideality factor 2. The prefactors $J_{01}$ and $J_{02}$ are positive and independent of $V$.
\item Light adds a current density $-J_L$, with $J_L>0$ independent of $V$.
\item There is no series resistance and no shunt path.
\end{enumerate}

The two forward terms and their sum are
\begin{equation}\label{eq:terms}
J_1=J_{01}\,e^{qV/kT},\qquad J_2=J_{02}\,e^{qV/2kT},\qquad J=J_1+J_2 .
\end{equation}
The net dark current must vanish at $V=0$, so it is
\begin{equation}\label{eq:dark}
J_{\mathrm{dark}}=J-(J_{01}+J_{02}).
\end{equation}
Steps 1 and 2 concern $J$ itself. Step 3 sets $J_{\mathrm{dark}}=J$, which drops the constant $J_{01}+J_{02}$, and Step 5 restores that constant and bounds its effect.

\subsection*{Step 1: the crossover}

\textbf{Predict.} The first term grows faster with $V$. How many times can the two terms be equal?

Divide one by the other:
\begin{equation}\label{eq:u}
u\equiv\frac{J_1}{J_2}=\frac{J_{01}}{J_{02}}\,e^{qV/2kT}.
\end{equation}
This ratio increases strictly from 0 to infinity as $V$ runs over the real line, so it equals 1 once. Setting $u=1$ gives $e^{qV_x/2kT}=J_{02}/J_{01}$, and the logarithm gives
\begin{equation}\label{eq:vx}
V_x=\frac{2kT}{q}\ln\frac{J_{02}}{J_{01}} .
\end{equation}
The crossover lies in forward bias if $J_{02}>J_{01}$. Below $V_x$ the second term is the larger one; above $V_x$ the first is.

\textbf{Predict.} What current does each term carry at the crossover?

Insert $e^{qV_x/2kT}=J_{02}/J_{01}$ into $J_2$:
\begin{equation}\label{eq:jx}
J_1(V_x)=J_2(V_x)=\frac{J_{02}^2}{J_{01}},\qquad J(V_x)=\frac{2J_{02}^2}{J_{01}} .
\end{equation}

\subsection*{Step 2: the local ideality factor}

For a single exponential $J\propto e^{qV/mkT}$, the slope of $\ln J$ against $V$ is $q/(mkT)$. Use the same relation to define $m$ at each voltage of the sum:
\begin{equation}\label{eq:mdef}
\frac{1}{m}\equiv\frac{kT}{q}\,\frac{d\ln J}{dV}=\frac{kT}{q}\,\frac{1}{J}\,\frac{dJ}{dV}.
\end{equation}

\textbf{Predict.} At the crossover, half of the current has ideality 1 and half has ideality 2. Is $m$ then equal to $3/2$?

Differentiate the terms in \eqref{eq:terms}. The exponents supply the factors $q/kT$ and $q/2kT$:
\begin{equation}\label{eq:slope}
\frac{dJ}{dV}=\frac{q}{kT}\left(J_1+\frac{J_2}{2}\right).
\end{equation}
Hence
\begin{equation}\label{eq:m}
m=\frac{J_1+J_2}{J_1+J_2/2}.
\end{equation}
At $V_x$ the terms are equal, and
\begin{equation}\label{eq:fourthirds}
m(V_x)=\frac{2}{3/2}=\frac{4}{3}.
\end{equation}
The answer is not $3/2$, because the slopes are what add. The current-weighted average applies to $1/m$, and the average of $1$ and $1/2$ is $3/4$.

Dividing numerator and denominator of \eqref{eq:m} by $J_2$ expresses $m$ through the ratio $u$:
\begin{equation}\label{eq:mu}
m=\frac{1+u}{u+1/2}=1+\frac{1}{1+2u}.
\end{equation}
Since $u$ rises from 0 to infinity, $m$ falls steadily from 2 towards 1 as the voltage increases.

\subsection*{Step 3: the open-circuit voltage}

At open circuit the terminal current is zero, so the dark current balances the photocurrent. With the constant in \eqref{eq:dark} dropped, the condition is
\begin{equation}\label{eq:balance}
J_{01}\,e^{qV_{oc}/kT}+J_{02}\,e^{qV_{oc}/2kT}=J_L .
\end{equation}

\textbf{Predict.} Two different exponentials appear. Which substitution turns this into an algebraic equation?

One exponential is the square of the other. Put $x=e^{qV_{oc}/2kT}$:
\begin{equation}\label{eq:quad}
J_{01}x^2+J_{02}x-J_L=0 .
\end{equation}
The product of the roots is $-J_L/J_{01}<0$, so one root is positive and one is negative. A real voltage requires $x>0$, which selects the plus sign in the quadratic formula:
\begin{equation}\label{eq:voc}
e^{qV_{oc}/2kT}=\frac{\sqrt{J_{02}^2+4J_{01}J_L}-J_{02}}{2J_{01}} .
\end{equation}
The voltage itself is $(2kT/q)$ times the logarithm of the right-hand side.

\textbf{Predict.} What should remain if one of the two terms is switched off?

Multiply numerator and denominator of \eqref{eq:voc} by $\sqrt{J_{02}^2+4J_{01}J_L}+J_{02}$. The numerator becomes $4J_{01}J_L$, and
\begin{equation}\label{eq:stable}
e^{qV_{oc}/2kT}=\frac{2J_L}{\sqrt{J_{02}^2+4J_{01}J_L}+J_{02}} .
\end{equation}
For $J_{01}\to0$ this tends to $J_L/J_{02}$, so $V_{oc}\to(2kT/q)\ln(J_L/J_{02})$. For $J_{02}\to0$ it tends to $\sqrt{J_L/J_{01}}$, so $V_{oc}\to(kT/q)\ln(J_L/J_{01})$. These are the results for single diodes with ideality factors 2 and 1.

\subsection*{Step 4: ideality at open circuit}

\textbf{Predict.} If the light is made slightly stronger, which ideality factor sets the rise of $V_{oc}$?

The balance \eqref{eq:balance} reads $J(V_{oc})=J_L$. Differentiating it with respect to $J_L$ gives $(dJ/dV)(dV_{oc}/dJ_L)=1$. Multiply by $J_L=J$, divide by $dJ/dV$ and use \eqref{eq:mdef}:
\begin{equation}\label{eq:suns}
\frac{dV_{oc}}{d\ln J_L}=\frac{J}{dJ/dV}=m(V_{oc})\,\frac{kT}{q}.
\end{equation}
The local factor at $V_{oc}$ sets the rise. To write it in terms of the photocurrent, note from \eqref{eq:u} that $u=J_{01}x/J_{02}$ at open circuit. With \eqref{eq:voc},
\begin{equation}\label{eq:s}
1+2u=\sqrt{1+\frac{4J_{01}J_L}{J_{02}^2}},
\end{equation}
and \eqref{eq:mu} becomes
\begin{equation}\label{eq:moc}
m(V_{oc})=1+\left(1+\frac{4J_{01}J_L}{J_{02}^2}\right)^{-1/2}.
\end{equation}
As a check, choose $J_L=2J_{02}^2/J_{01}$, which by \eqref{eq:jx} places $V_{oc}$ at $V_x$. The bracket is then 9, and $m=1+1/3=4/3$, in agreement with \eqref{eq:fourthirds}.

\subsection*{Step 5: restoring the dropped constant}

With the constant in \eqref{eq:dark} kept, the open-circuit condition is $J(V)=J_L+J_{01}+J_{02}$.

\textbf{Predict.} Must the quadratic be solved again?

No. The left side is unchanged, so $J_L$ is replaced by $J_L+J_{01}+J_{02}$ in \eqref{eq:voc}. Call the resulting voltage $V_{oc}'$. Integrating \eqref{eq:suns} between the two right-hand sides, with $1<m<2$, bounds the shift:
\begin{equation}\label{eq:bound}
\frac{kT}{q}\ln\!\left(1+\frac{J_{01}+J_{02}}{J_L}\right)<V_{oc}'-V_{oc}<\frac{2kT}{q}\ln\!\left(1+\frac{J_{01}+J_{02}}{J_L}\right).
\end{equation}
The simplified formula therefore gives a voltage that is slightly low when $J_L$ is much larger than $J_{01}+J_{02}$.

\subsection*{Numerical illustration: a model Ge bottom cell}

Consider the Ge bottom cell of a series-connected stack at $T=$ 300 K. When the stack is at open circuit, the current through each cell is zero, so \eqref{eq:balance} applies to the bottom cell with its own photocurrent. The model takes the assumed values $J_{01}=$ 0.002 mA/cm$^2$, $J_{02}=$ 0.05 mA/cm$^2$ and $J_L=$ 15 mA/cm$^2$. The thermal voltage $kT/q$ is 25.85 mV.

\textbf{Predict.} Does this cell sit above or below its crossover at open circuit? Compare $J_L$ with $2J_{02}^2/J_{01}$ before computing any voltage.

The total current at the crossover is 2.50 mA/cm$^2$, which is less than $J_L$. Because $J$ increases with voltage, $V_{oc}$ lies above $V_x$. Equation \eqref{eq:vx} gives
\begin{equation}
V_x=0.166\ \text{V}.
\end{equation}
The right-hand side of \eqref{eq:voc} is 75.0, so
\begin{equation}
V_{oc}=0.223\ \text{V}.
\end{equation}
At this voltage the terms are $J_1=$ 11.25 mA/cm$^2$ and $J_2=$ 3.75 mA/cm$^2$, and their sum restores $J_L$. The local ideality factor from \eqref{eq:m} is
\begin{equation}
m(V_{oc})=1.14.
\end{equation}
By \eqref{eq:suns}, $V_{oc}$ rises at a rate of 29.5 mV per unit of $\ln J_L$.

\textbf{Predict.} Would removing the second term raise or lower $V_{oc}$?

Without $J_2$, a higher voltage is needed for the dark current to balance the same $J_L$. The first term alone would give 0.231 V, so the second term costs the model cell 7.44 mV.

Restoring the constant $J_{01}+J_{02}$ raises $V_{oc}$ by 0.102 mV. This lies between the bounds of \eqref{eq:bound}, which are 0.0895 mV and 0.179 mV.

Finally, compare energies. The compiled fundamental gap of Ge at 300 K is 0.66 eV (Wing, 2021). The model's $qV_{oc}$ is below this gap by 0.437 eV.